# The Bethe mean excitation energy of atomic hydrogen: test program

```python
"""
Bethe mean excitation energy I of the hydrogen 1s state (Hartree atomic units):
    ln I = sum_n f_n ln(w_n) + integral (df/dw) ln(w) dw,   I about 15.0 eV.
w   : transition energy; w_n = (1 - 1/n^2)/2 (bound), w = (1 + k^2)/2 (continuum)
f_n : dipole oscillator strength of 1s -> np
df/dw : oscillator strength per unit energy of 1s -> continuum p wave, momentum k
The closed strength formulas are tested against radial quadrature, and I is
tested against diagonalization of the p-wave Hamiltonian in a Laguerre basis.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import genlaguerre
from scipy.constants import physical_constants, fine_structure
from sympy.physics.hydrogen import R_nl

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
MASS_RATIO = physical_constants["electron-proton mass ratio"][0]


def bound_energy(n):
    return 0.5 * (1.0 - 1.0 / n**2)


def bound_strength(n):
    # the exponential equals ((n-1)/(n+1))^(2n); separate powers of n-1 and n+1
    # would overflow at large n
    return 256 * n**5 / (3 * (n**2 - 1.0)**4) * np.exp(-4 * n * np.arctanh(1 / n))


def continuum_strength(k):
    return (256 / 3 * (1 + k*k)**-4 * np.exp(-4 * np.arctan(k) / k)
            / -np.expm1(-2 * np.pi / k))


THRESHOLD_DENSITY = 256 * np.exp(-4.0) / 3


def bound_sum(weight, first=2, last=2000):
    n = np.arange(first, last + 1, dtype=float)
    head = np.sum(bound_strength(n) * weight(bound_energy(n)))
    tail = THRESHOLD_DENSITY * weight(0.5) / (2 * (last + 0.5)**2)
    return head + tail


def continuum_sum(weight, w_low=0.5, w_high=np.inf):
    k_low = np.sqrt(2 * w_low - 1)
    k_high = np.sqrt(2 * w_high - 1)
    return quad(lambda k: continuum_strength(k) * weight((1 + k*k) / 2) * k,
                k_low, k_high, epsabs=1e-12, epsrel=1e-11, limit=300)[0]


def one(w):
    return 1.0 + 0.0 * w


def log_rydberg(w):
    return np.log(2 * w)


# --- symbolic test: origin slope, inverse-square mean and ladder relation ---
r = sp.symbols("r", positive=True)
for n in (2, 3, 4):
    u_s = sp.expand(r * R_nl(n, 0, r, 1))
    u_p = sp.expand(r * R_nl(n, 1, r, 1))
    slope_squared = sp.diff(u_s, r).subs(r, 0)**2
    assert sp.simplify(slope_squared - sp.Rational(4, n**3)) == 0
    inverse_square = sp.integrate(sp.expand(u_s**2 / r**2), (r, 0, sp.oo))
    assert sp.simplify(2 * inverse_square - slope_squared) == 0
    raised = sp.diff(u_s, r) - u_s / r + u_s
    assert sp.simplify(raised**2 - (1 - sp.Rational(1, n**2)) * u_p**2) == 0

# --- bound strengths and normalization from radial quadrature ---
bound_error = 0.0
for n in (2, 3, 6, 10):
    polynomial = genlaguerre(n - 2, 3)

    def raw_p(x):
        return x**2 * np.exp(-x / n) * polynomial(2 * x / n)

    norm = quad(lambda x: raw_p(x)**2, 0, 40 * n, limit=400)[0]
    dipole = quad(lambda x: raw_p(x) * 2 * x**2 * np.exp(-x), 0, 60, limit=400)[0]
    f_quad = 2 / 3 * bound_energy(n) * dipole**2 / norm
    bound_error = max(bound_error, abs(f_quad / bound_strength(n) - 1))
    origin_squared = polynomial(0.0)**2 / norm
    assert abs(origin_squared / (4 * (n*n - 1) / (9 * n**5)) - 1) < 1e-7
assert bound_error < 1e-7

# --- continuum: asymptotic amplitude and strength from the wave function ---
nodes, weights = np.polynomial.legendre.leggauss(120)
radii, radial_weights = 30 * (nodes + 1), 30 * weights
continuum_error = 0.0
for k in (0.5, 1.5):
    origin = np.sqrt(4 * (1 + k*k) / (9 * -np.expm1(-2 * np.pi / k)))

    def continuum_p(x):
        x = mp.mpf(x)
        kummer = mp.hyp1f1(2 + 1j / k, 4, 2j * k * x)
        return mp.re(origin * x**2 * mp.exp(-1j * k * x) * kummer)

    far = 400.0
    local_k = np.sqrt(k*k + 2 / far - 2 / far**2)
    value, slope = float(continuum_p(far)), float(mp.diff(continuum_p, far))
    # energy normalization means squared amplitude 2/(pi*local_k);
    # the remaining error is of order 1/(far^2 k^3)
    amplitude = local_k * value**2 + slope**2 / local_k
    assert abs(amplitude * np.pi / 2 - 1) < 2e-4
    wave = np.array([float(continuum_p(x)) for x in radii])
    dipole = np.sum(radial_weights * wave * 2 * radii**2 * np.exp(-radii))
    f_quad = 2 / 3 * (1 + k*k) / 2 * dipole**2
    continuum_error = max(continuum_error, abs(f_quad / continuum_strength(k) - 1))
assert continuum_error < 1e-7

# --- threshold continuity, strength sum and closure sums ---
assert abs(2000**3 * bound_strength(2000.0) / continuum_strength(1e-3) - 1) < 1e-5
f_bound, f_cont = bound_sum(one), continuum_sum(one)
total_strength = f_bound + f_cont
inverse_moment = bound_sum(lambda w: 1 / w) + continuum_sum(lambda w: 1 / w)
first_moment = bound_sum(lambda w: w) + continuum_sum(lambda w: w)
ground = 2 * r * sp.exp(-r)
mean_r2 = float(sp.integrate(ground**2 * r**2, (r, 0, sp.oo)))
mean_p2 = float(sp.integrate(sp.diff(ground, r)**2, (r, 0, sp.oo)))
assert abs(total_strength - 1) < 1e-8
assert abs(inverse_moment - 2 * mean_r2 / 3) < 1e-8
assert abs(first_moment - 2 * mean_p2 / 3) < 1e-8

# --- logarithmic sum ---
log_bound, log_cont = bound_sum(np.log), continuum_sum(np.log)
log_I = log_bound + log_cont
I_hartree = np.exp(log_I)
I_ev = I_hartree * HARTREE_EV
ryd_bound, ryd_cont = bound_sum(log_rydberg), continuum_sum(log_rydberg)
assert 1 / inverse_moment < I_hartree < first_moment
assert f_bound > 0.5 and I_hartree > 0.5
assert abs(I_ev - 15.0) < 0.05


def diagonalized_I(size):
    """Mean excitation energy from a finite p-wave Laguerre basis.

    Basis: x^2 exp(-x/2) L_i^(3)(x), x = 2r, scaled so that the matrix of 1/r
    is the unit matrix. The function r*u_1s is sqrt(6)/2 times the first one.
    """
    i = np.arange(size, dtype=float)
    off = -np.sqrt((i[:-1] + 1) * (i[:-1] + 4))
    overlap = 0.5 * (np.diag(2 * i + 4) + np.diag(off, 1) + np.diag(off, -1))
    hamiltonian = np.diag(i + 1) - 0.5 * overlap
    energies, vectors = eigh(hamiltonian, overlap)
    source = np.sqrt(6) / 2 * overlap[:, 0]
    w = energies + 0.5
    f = 2 / 3 * w * (vectors.T @ source)**2
    return np.exp(np.sum(f * np.log(w))), np.sum(f), energies[0]


basis_results = {size: diagonalized_I(size) for size in (5, 10, 20, 150)}
I_basis, f_basis, lowest = basis_results[150]
assert abs(lowest + 0.125) < 1e-9
assert abs(f_basis - 1) < 1e-8
assert abs(I_basis / I_hartree - 1) < 1e-6

# --- sizes of neglected effects ---
mass_shift_mev = 1000 * I_ev * (1 / (1 + MASS_RATIO) - 1)
relativity_mev = 1000 * I_ev * fine_structure**2

print("Bound lines: n, w_n (hartree), f_n, f_n ln(w_n/ionization energy)")
for n in range(2, 6):
    w, f = bound_energy(n), bound_strength(float(n))
    print(f"  {n}  {w:.6f}  {f:.6f}  {f * np.log(2 * w):+.6f}")
print(f"  n>=6: strength {bound_sum(one, 6):.6f}, "
      f"log part {bound_sum(log_rydberg, 6):+.6f}")
print("Continuum bands: w range (hartree), strength, log part (same reference)")
for low, high in ((0.5, 1.0), (1.0, 2.0), (2.0, 5.0), (5.0, np.inf)):
    print(f"  {low:.1f} to {high:.1f}: {continuum_sum(one, low, high):.6f}  "
          f"{continuum_sum(log_rydberg, low, high):+.6f}")
print(f"df/dw at threshold (1/hartree): {THRESHOLD_DENSITY:.6f}")
print(f"Bound strength: {f_bound:.6f}")
print(f"Continuum strength: {f_cont:.6f}")
print(f"Total strength: {total_strength:.8f}")
print(f"Bound log sum, w in hartree: {log_bound:+.6f}")
print(f"Continuum log integral, w in hartree: {log_cont:+.6f}")
print(f"ln(I/hartree): {log_I:+.6f}")
print(f"Bound log sum, relative to ionization energy: {ryd_bound:+.6f}")
print(f"Continuum log integral, same reference: {ryd_cont:+.6f}")
print(f"ln(I/ionization energy): {ryd_bound + ryd_cont:+.6f}")
print(f"Sum of f/w (1/hartree): {inverse_moment:.6f}")
print(f"Sum of f*w (hartree): {first_moment:.6f}")
print(f"Lower bound on I (eV): {HARTREE_EV / inverse_moment:.3f}")
print(f"Upper bound on I (eV): {HARTREE_EV * first_moment:.3f}")
print(f"Hartree energy (eV): {HARTREE_EV:.6f}")
print(f"Mean excitation energy I (hartree): {I_hartree:.6f}")
print(f"Mean excitation energy I (eV): {I_ev:.4f}")
for size, result in basis_results.items():
    print(f"I from diagonalization, {size} functions (hartree): {result[0]:.8f}")
print(f"Largest relative error, bound quadrature test: {bound_error:.1e}")
print(f"Largest relative error, continuum quadrature test: {continuum_error:.1e}")
print(f"Finite-proton-mass shift of I (meV): {mass_shift_mev:.2f}")
print(f"Relativistic scale alpha^2 I (meV): {relativity_mev:.2f}")
print("checks complete")
```

Running it gives:

```
Bound lines: n, w_n (hartree), f_n, f_n ln(w_n/ionization energy)
  2  0.375000  0.416197  -0.119732
  3  0.444444  0.079102  -0.009317
  4  0.468750  0.028991  -0.001871
  5  0.480000  0.013938  -0.000569
  n>=6: strength 0.026776, log part -0.000445
Continuum bands: w range (hartree), strength, log part (same reference)
  0.5 to 1.0: 0.316251  +0.087948
  1.0 to 2.0: 0.089181  +0.086079
  2.0 to 5.0: 0.025359  +0.043325
  5.0 to inf: 0.004205  +0.011565
df/dw at threshold (1/hartree): 1.562935
Bound strength: 0.565004
Continuum strength: 0.434996
Total strength: 1.00000000
Bound log sum, w in hartree: -0.523566
Continuum log integral, w in hartree: -0.072600
ln(I/hartree): -0.596165
Bound log sum, relative to ionization energy: -0.131934
Continuum log integral, same reference: +0.228916
ln(I/ionization energy): +0.096982
Sum of f/w (1/hartree): 2.000000
Sum of f*w (hartree): 0.666667
Lower bound on I (eV): 13.606
Upper bound on I (eV): 18.141
Hartree energy (eV): 27.211386
Mean excitation energy I (hartree): 0.550920
Mean excitation energy I (eV): 14.9913
I from diagonalization, 5 functions (hartree): 0.55059188
I from diagonalization, 10 functions (hartree): 0.55090157
I from diagonalization, 20 functions (hartree): 0.55091935
I from diagonalization, 150 functions (hartree): 0.55092016
Largest relative error, bound quadrature test: 7.3e-12
Largest relative error, continuum quadrature test: 1.6e-13
Finite-proton-mass shift of I (meV): -8.16
Relativistic scale alpha^2 I (meV): 0.80
checks complete
```
